# The N−1 voltage-driven relaxation rates of N ohmic layers in series: a numerical check

```python
"""
Result under test: N ohmic layers in series with distinct ratios r = sigma/eps,
driven by an ideal voltage source, have exactly N-1 relaxation rates, one
strictly inside each gap between neighbouring ratios, and a voltage step
excites all of them with positive current amplitudes.

Symbols: d thickness, eps relative permittivity, g = sigma/eps0 (1/s),
r = g/eps (1/s), E field, q interface charge / eps0, V total voltage.
With d in mm and E in V/mm, a current density J/eps0 is in V/(mm s).
The reference side is the set of charge-balance equations at the interfaces;
the derived side is the zeros of F(x) = sum (d/eps)/(r - x) and its residues.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def charge_system(d, eps, g):
    """Return M, b, field_map with dq/dt = M q + b V, E = field_map @ [V, q]."""
    n = len(d)
    balance = np.zeros((n, n))
    balance[0] = d
    for i in range(n - 1):
        balance[i + 1, i] = -eps[i]
        balance[i + 1, i + 1] = eps[i + 1]
    field_map = np.linalg.inv(balance)
    conduction = g[:, None] * field_map
    supply = conduction[:-1] - conduction[1:]
    return supply[:, 1:], supply[:, 0], field_map


def decay_rates(matrix):
    values = -np.linalg.eigvals(matrix)
    assert np.max(np.abs(values.imag)) < 1e-9 * np.max(np.abs(values))
    return np.sort(values.real)


def rates_from_balance(d, eps, g):
    return decay_rates(charge_system(d, eps, g)[0])


def rates_from_zeros(d, eps, g):
    r = g / eps
    order = np.sort(r)

    def F(x):
        return np.sum(d / eps / (r - x))

    zeros = []
    for low, high in zip(order[:-1], order[1:]):
        inset = 1e-10 * (high - low)
        zeros.append(brentq(F, low + inset, high - inset, xtol=1e-18))
    return np.array(zeros)


def interlaced(rates, r):
    s = np.sort(r)
    return len(rates) == len(s) - 1 and np.all(s[:-1] < rates) and np.all(rates < s[1:])


# ---- random stacks, random spatial order, some with a perfect insulator ----
rng = np.random.default_rng(7)
stacks_tested = 0
for trial in range(300):
    n = int(rng.integers(2, 9))
    r = np.cumprod(rng.uniform(1.3, 3.0, n))
    if trial % 5 == 0:
        r[0] = 0.0
    rng.shuffle(r)
    eps = rng.uniform(1.0, 10.0, n)
    d = rng.uniform(0.2, 3.0, n)
    g = r * eps
    rates = rates_from_balance(d, eps, g)
    assert interlaced(rates, r)
    assert np.allclose(rates, rates_from_zeros(d, eps, g),
                       rtol=1e-7, atol=1e-10 * r.max())
    a = d / eps
    assert np.isclose(rates.sum(), r.sum() - (a * r).sum() / a.sum(), rtol=1e-9)
    if r.min() > 0:
        product = np.prod(r) * np.sum(a / r) / a.sum()
        assert np.isclose(np.prod(rates), product, rtol=1e-7)
    if n == 2:
        two_layer = (g[0] * d[1] + g[1] * d[0]) / (eps[0] * d[1] + eps[1] * d[0])
        assert np.isclose(rates[0], two_layer, rtol=1e-9)
    stacks_tested += 1

# ---- number of modes that a voltage can excite from the uncharged state ----
d_t = np.array([1.0, 0.7, 1.5, 0.9])
eps_t = np.array([1.0, 2.0, 3.0, 1.5])
driven = {}
for name, r_t in (("distinct", np.array([1.0, 2.0, 3.0, 5.0])),
                  ("one repeated", np.array([1.0, 2.0, 2.0, 5.0]))):
    M, b, _ = charge_system(d_t, eps_t, r_t * eps_t)
    columns = [b, M @ b, M @ M @ b]
    reach = np.array([c / np.linalg.norm(c) for c in columns]).T
    driven[name] = int(np.linalg.matrix_rank(reach, tol=1e-9))
    assert driven[name] == len(set(r_t)) - 1
    if name == "one repeated":
        assert np.min(np.abs(decay_rates(M) - 2.0)) < 1e-9

# ---- worked example: round, rough values for liquid/pressboard insulation ----
names = ["liquid gap", "dry board", "moist board", "paper wrap"]
d = np.array([8.0, 3.0, 2.0, 1.0])                # mm
eps = np.array([2.2, 4.4, 5.0, 3.5])
sigma = np.array([1e-12, 1e-14, 1e-13, 1e-15])    # S/m
V = 100.0                                         # V
T = 293.0                                         # K
g = sigma / const.epsilon_0
r = g / eps
a = d / eps
to_nA = const.epsilon_0 * 1e3 * 1e9               # V/(mm s) -> nA/m^2
to_nF = const.epsilon_0 * 1e3 * 1e9               # 1/mm -> nF/m^2

rates = rates_from_balance(d, eps, g)
zeros = rates_from_zeros(d, eps, g)
assert interlaced(rates, r)
assert np.allclose(rates, zeros, rtol=1e-8, atol=0)
perm = np.array([2, 0, 3, 1])
assert np.allclose(rates, rates_from_balance(d[perm], eps[perm], g[perm]), rtol=1e-8)

G0 = 1 / np.sum(d / g)
A = np.array([1 / (x * np.sum(a / (r - x) ** 2)) for x in zeros])
assert np.all(A > 0)
assert np.isclose(G0 + A.sum(), np.sum(a * r) / a.sum() ** 2, rtol=1e-8)


def step_current(t):
    return V * (G0 + np.exp(-np.outer(t, zeros)) @ A)


def step_fields(t):
    weights = A[:, None] / (eps[None, :] * (r[None, :] - zeros[:, None]))
    return V * (G0 / g + np.exp(-np.outer(t, zeros)) @ weights)


# direct time integration of the interface charges after the voltage step
M, b, field_map = charge_system(d, eps, g)
times = np.array([0.0, 10.0, 100.0, 1000.0, 10000.0, 30000.0])
run = solve_ivp(lambda t, q: M @ q + b * V, (0, times[-1]), np.zeros(3),
                method="DOP853", t_eval=times, rtol=1e-10, atol=1e-10)
assert run.success
for i, t in enumerate(times):
    q = run.y[:, i]
    E = field_map @ np.concatenate(([V], q))
    dE = field_map @ np.concatenate(([0.0], M @ q + b * V))
    total = g * E + eps * dE
    assert np.allclose(total, step_current([t])[0], rtol=1e-5, atol=0)
    assert np.allclose(E, step_fields([t])[0], rtol=1e-5, atol=1e-6)

# admittance: layers in series against the sum of relaxation terms
for omega in np.logspace(-6, 1, 15):
    s = 1j * omega
    series = 1 / np.sum(d / (g + s * eps))
    modal = s / a.sum() + G0 + np.sum(A * s / (s + zeros))
    assert abs(series - modal) < 1e-7 * abs(series)


# ---- source resistance: one additional rate; current drive as the limit ----
def rates_with_resistance(R):
    return decay_rates(-(np.outer(1 / eps, d) / R + np.diag(r)))


R_SI = 1e6                                        # ohm m^2
with_R = rates_with_resistance(R_SI * const.epsilon_0 * 1e3)
assert interlaced(with_R[:-1], r) and with_R[-1] > r.max()
shift_R = np.max(np.abs(with_R[:-1] / rates - 1))
assert np.allclose(rates_with_resistance(1e9), np.sort(r), rtol=1e-4)

# ---- sizes of neglected effects ----
grid = np.concatenate(([0.0], np.logspace(-1, 6, 1500)))
peak = np.max(np.abs(step_fields(grid)), axis=0)  # V/mm
# mobility at which the transit time is ten relaxation times, in cm^2/(V s)
mu_limit = 0.1 * d * r / peak * 1e-2
n_limit = sigma * 1e-2 / (const.e * mu_limit)     # cm^-3
mu_liquid = 1e-5                                  # cm^2/(V s), rough
assert mu_liquid < mu_limit[0]
V_transit = V * 10 * mu_limit[0] / mu_liquid
kT_e = const.k * T / const.e
width = np.sqrt(mu_liquid * 1e-4 * kT_e / r[0]) * 1e6      # micrometre
strength = 10.0                                   # kV/mm, rough
Ea = np.array([0.4, 1.0, 1.0, 1.0])               # eV, rough
T_hot = 333.0
growth = np.exp(Ea * const.e / const.k * (1 / T - 1 / T_hot))
hot = rates_from_balance(d, eps, g * growth)
assert interlaced(hot, r * growth)
per_kelvin = 100 * Ea[1] * const.e / (const.k * T ** 2)
# a larger constant permittivity: polarization fast compared with the modes;
# polarization as slow as the modes adds rates and is not modelled here
eps_slow = eps * np.array([1.0, 1.2, 1.2, 1.2])
shift_eps = np.max(np.abs(rates_from_balance(d, eps_slow, g) / rates - 1))

# ---- output ----
print(f"random stacks tested (2 to 8 layers): {stacks_tested}")
for name, count in driven.items():
    print(f"driven modes, 4 layers, ratios {name}: {count}")
print(f"step voltage {V:.0f} V, temperature {T:.0f} K")
for k, name in enumerate(names):
    print(f"{name}: d {d[k]:.0f} mm, eps_r {eps[k]:.1f}, "
          f"sigma {sigma[k]:.0e} S/m, r {r[k]:.4e} 1/s")
for j in range(3):
    print(f"rate {j+1}: {rates[j]:.4e} 1/s, time constant {1/rates[j]:.1f} s")
for j in range(3):
    print(f"mode {j+1}: current V*A {V*A[j]*to_nA:.4f} nA/m2, "
          f"capacitance A/rate {A[j]/zeros[j]*to_nF:.4f} nF/m2")
print(f"slowest time constant: {1/rates[0]/3600:.2f} h")
print(f"fast capacitance 1/a: {to_nF/a.sum():.4f} nF/m2")
print(f"slow capacitance, all modes: {(1/a.sum()+np.sum(A/zeros))*to_nF:.4f} nF/m2")
for t, J in zip(times, step_current(times)):
    print(f"current at t = {t:.0f} s (0 means 0+): {J*to_nA:.4f} nA/m2")
print(f"final current: {V*G0*to_nA:.4f} nA/m2")
start, final = step_fields([0.0])[0], V * G0 / g
for k, name in enumerate(names):
    print(f"{name}: field start {start[k]:.3f}, peak {peak[k]:.3f}, "
          f"final {final[k]:.3f} V/mm")
print("limits for transit time >= 10 relaxation times at peak field:")
for k, name in enumerate(names):
    print(f"{name}: mobility below {mu_limit[k]:.1e} cm2/Vs, "
          f"carriers above {n_limit[k]:.1e} cm-3")
print(f"rough liquid ion mobility: {mu_liquid:.0e} cm2/Vs")
print(f"voltage where liquid transit = relaxation: {V_transit/1e3:.2f} kV")
print(f"diffusion length in liquid over one relaxation time (drift not included): {width:.1f} um")
print(f"peak field / rough strength {strength:.0f} kV/mm: {peak.max()/1e3/strength:.1e}")
print(f"rough activation energies: liquid {Ea[0]:.1f} eV, solids {Ea[1]:.1f} eV")
print(f"solid conductivity change per kelvin: {per_kelvin:.1f} %")
print(f"layer ratios at {T_hot:.0f} K: " + ", ".join(f"{x:.3e}" for x in r*growth) + " 1/s")
print(f"rates at {T_hot:.0f} K: " + ", ".join(f"{x:.3e}" for x in hot) + " 1/s")
print(f"largest rate change, solid eps_r +20 %: {100*shift_eps:.1f} %")
print(f"source resistance {R_SI:.0e} ohm m2: added rate {with_R[-1]:.1f} 1/s")
print(f"largest change of the other rates: {100*shift_R:.4f} %")
print("all assertions hold")
```

It prints:

```
random stacks tested (2 to 8 layers): 300
driven modes, 4 layers, ratios distinct: 3
driven modes, 4 layers, ratios one repeated: 2
step voltage 100 V, temperature 293 K
liquid gap: d 8 mm, eps_r 2.2, sigma 1e-12 S/m, r 5.1337e-02 1/s
dry board: d 3 mm, eps_r 4.4, sigma 1e-14 S/m, r 2.5668e-04 1/s
moist board: d 2 mm, eps_r 5.0, sigma 1e-13 S/m, r 2.2588e-03 1/s
paper wrap: d 1 mm, eps_r 3.5, sigma 1e-15 S/m, r 3.2269e-05 1/s
rate 1: 9.5835e-05 1/s, time constant 10434.6 s
rate 2: 1.6067e-03 1/s, time constant 622.4 s
rate 3: 1.4658e-02 1/s, time constant 68.2 s
mode 1: current V*A 0.0951 nA/m2, capacitance A/rate 9.9233 nF/m2
mode 2: current V*A 0.3850 nA/m2, capacitance A/rate 2.3961 nF/m2
mode 3: current V*A 6.0844 nA/m2, capacitance A/rate 4.1509 nF/m2
slowest time constant: 2.90 h
fast capacitance 1/a: 1.7695 nF/m2
slow capacitance, all modes: 18.2398 nF/m2
current at t = 0 s (0 means 0+): 6.6397 nA/m2
current at t = 10 s (0 means 0+): 5.8040 nA/m2
current at t = 100 s (0 means 0+): 1.9022 nA/m2
current at t = 1000 s (0 means 0+): 0.2389 nA/m2
current at t = 10000 s (0 means 0+): 0.1118 nA/m2
current at t = 30000 s (0 means 0+): 0.0807 nA/m2
final current: 0.0753 nA/m2
liquid gap: field start 9.084, peak 9.084, final 0.075 V/mm
dry board: field start 4.542, peak 20.029, final 7.530 V/mm
moist board: field start 3.997, peak 10.984, final 0.753 V/mm
paper wrap: field start 5.710, peak 75.301, final 75.301 V/mm
limits for transit time >= 10 relaxation times at peak field:
liquid gap: mobility below 4.5e-05 cm2/Vs, carriers above 1.4e+09 cm-3
dry board: mobility below 3.8e-08 cm2/Vs, carriers above 1.6e+10 cm-3
moist board: mobility below 4.1e-07 cm2/Vs, carriers above 1.5e+10 cm-3
paper wrap: mobility below 4.3e-10 cm2/Vs, carriers above 1.5e+11 cm-3
rough liquid ion mobility: 1e-05 cm2/Vs
voltage where liquid transit = relaxation: 4.52 kV
diffusion length in liquid over one relaxation time (drift not included): 22.2 um
peak field / rough strength 10 kV/mm: 7.5e-03
rough activation energies: liquid 0.4 eV, solids 1.0 eV
solid conductivity change per kelvin: 13.5 %
layer ratios at 333 K: 3.443e-01, 2.989e-02, 2.630e-01, 3.758e-03 1/s
rates at 333 K: 9.895e-03, 8.387e-02, 2.717e-01 1/s
largest rate change, solid eps_r +20 %: 16.7 %
source resistance 1e+06 ohm m2: added rate 565.2 1/s
largest change of the other rates: 0.0061 %
all assertions hold
```
